# The Zone-Face Gap from a Two-Wave APW Matrix: a numerical check

```python
"""Two-wave APW gap at a zone face, tested against plane-wave diagonalization.

Claim: for waves k and k' = k - G with |k| = |k'| = kappa, the gap is 2|W| to
leading order, where
  W = (4 pi S^2/Omega) sum_l (2l+1) P_l(cos) j_l(kappa S)^2 [L_l - L_l^free].
S: sphere radius, Omega: cell volume, L_l = u_l'(S)/u_l(S) at energy kappa^2.
Units: hbar = 2m = 1, so energies are in Ry and lengths in bohr.
Model: simple cubic lattice, square well of value v0 in each sphere, 0 outside.
"""
import numpy as np
from numpy.polynomial.legendre import Legendre
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_legendre, spherical_jn

RY_EV = physical_constants["Rydberg constant times hc in eV"][0]
A, S, V0 = 6.0, 2.5, -0.1
OMEGA = A**3
LMAX = 10
PREF = 4 * np.pi * S**2 / OMEGA


def log_derivative(l, energy, v0):
    """Logarithmic derivative at S of the regular solution in the well."""
    p = np.sqrt(energy - v0)
    return p * spherical_jn(l, p * S, derivative=True) / spherical_jn(l, p * S)


def apw_gamma(ka, kb, energy, v0):
    """APW matrix element without the diagonal term k^2 - E."""
    na, nb = np.linalg.norm(ka), np.linalg.norm(kb)
    q = np.linalg.norm(ka - kb)
    ball = S / 3 if q < 1e-12 else spherical_jn(1, q * S) / q
    total = -(ka @ kb - energy) * ball
    for l in range(LMAX + 1):
        total += ((2 * l + 1) * eval_legendre(l, ka @ kb / (na * nb))
                  * spherical_jn(l, na * S) * spherical_jn(l, nb * S)
                  * log_derivative(l, energy, v0))
    return PREF * total


def difference_terms(ka, kb, v0):
    """Terms of the difference form at E = |ka|^2, one for each l."""
    na, nb = np.linalg.norm(ka), np.linalg.norm(kb)
    e = na**2
    return np.array([PREF * (2 * l + 1) * eval_legendre(l, ka @ kb / (na * nb))
                     * spherical_jn(l, na * S) * spherical_jn(l, nb * S)
                     * (log_derivative(l, e, v0) - log_derivative(l, e, 0.0))
                     for l in range(LMAX + 1)])


def gamma_by_quadrature(k, sign, energy, v0):
    """Weak form integrated on a grid for waves k and sign*k along one axis."""
    x, wx = np.polynomial.legendre.leggauss(40)
    r, wr = (0.5 * S * (x + 1))[:, None], (0.5 * S * wx)[:, None]
    mu, weight = x[None, :], 2 * np.pi * wr * r**2 * wx[None, :]
    p = np.sqrt(energy - v0)

    def augmented(s):
        f, fr, fm = (np.zeros((40, 40), complex) for _ in range(3))
        for l in range(LMAX + 1):
            c = ((2 * l + 1) * (1j * s)**l * spherical_jn(l, k * S)
                 / spherical_jn(l, p * S))
            leg = Legendre.basis(l)
            u = spherical_jn(l, p * r)
            f += c * u * leg(mu)
            fr += c * p * spherical_jn(l, p * r, derivative=True) * leg(mu)
            fm += c * u * leg.deriv()(mu)
        return f, fr, fm

    f1, r1, m1 = augmented(1)
    f2, r2, m2 = augmented(sign)
    inside = np.sum(weight * (r1.conj() * r2
                              + (1 - mu**2) / r**2 * m1.conj() * m2
                              + (v0 - energy) * f1.conj() * f2))
    phase = np.exp(1j * (sign - 1) * k * r * mu)
    removed = (sign * k**2 - energy) * np.sum(weight * phase)
    return (inside - removed) / OMEGA


def plane_wave_levels(k, v0, cutoff):
    """Lowest two levels from plane waves only; cutoff in units of 2 pi/a."""
    b = 2 * np.pi / A
    m = int(cutoff) + 2
    n = np.array(np.meshgrid(*[np.arange(-m, m + 1)] * 3)).reshape(3, -1).T
    waves = k + b * n
    waves = waves[np.sum(waves**2, axis=1) <= (cutoff * b)**2]
    norm2 = np.sum(waves**2, axis=1)
    q = np.sqrt(np.maximum(norm2[:, None] + norm2[None, :]
                           - 2 * waves @ waves.T, 0.0))
    same = q < 1e-5
    q[same] = 1.0
    h = PREF * v0 * np.where(same, S / 3, spherical_jn(1, q * S) / q)
    h[np.diag_indices_from(h)] += norm2
    levels, vectors = eigh(h, subset_by_index=[0, 1])
    partner = k * np.array([-1, 1, 1])
    i = np.argmin(np.sum((waves - k)**2, axis=1))
    j = np.argmin(np.sum((waves - partner)**2, axis=1))
    return levels, vectors[i, 0] * vectors[j, 0]


k1 = np.pi / A * np.array([1.0, 0.0, 0.0])
k2 = -k1
kappa = np.linalg.norm(k1)
e0 = kappa**2
g = 2 * np.pi / A

# The APW matrix element against its definition, away from the free energy.
for sign in (1, -1):
    direct = gamma_by_quadrature(kappa, sign, 0.25, V0)
    assert abs(direct - apw_gamma(k1, sign * k1, 0.25, V0)) < 1e-9

# The difference form: diagonal, face partner, off-shell wave, off-centre pair.
k_off = np.pi / A * np.array([1.0, 0.3, 0.2])
k_off2 = k_off * np.array([-1, 1, 1])
k_far = np.pi / A * np.array([1.0, 2.0, 0.0])
for ka, kb in ((k1, k1), (k1, k2), (k1, k_far), (k_off, k_off2)):
    full = apw_gamma(ka, kb, ka @ ka, V0)
    assert abs(full - difference_terms(ka, kb, V0).sum()) < 1e-10
cos_off = k_off @ k_off2 / (k_off @ k_off)
assert abs(cos_off - (1 - g**2 / (2 * k_off @ k_off))) < 1e-12


def energy_slope(func, h=1e-3):
    return (func(e0 + h) - func(e0 - h)) / (2 * h)


# Energy slopes: radial norm relation, and unit overlap for free electrons.
p_well = np.sqrt(e0 - V0)
for l in (0, 1, 2):
    norm = quad(lambda r: (r * spherical_jn(l, p_well * r))**2, 0, S)[0]
    expected = -norm / (S * spherical_jn(l, p_well * S))**2
    slope = energy_slope(lambda e: log_derivative(l, e, V0))
    assert abs(slope - expected) < 1e-5
for kb in (k1, k2):
    assert abs(energy_slope(lambda e: apw_gamma(k1, kb, e, 0.0))) < 1e-5

# Weak limit: the ordinary Fourier coefficient, found by quadrature.
fourier_unit = 4 * np.pi / OMEGA * quad(
    lambda r: r**2 * np.sinc(g * r / np.pi), 0, S)[0]
weak = -1e-4
assert abs(difference_terms(k1, k2, weak).sum() / (weak * fourier_unit) - 1) < 5e-4

# Two-wave results at the face centre.
terms = difference_terms(k1, k2, V0)
w_eff = terms.sum()
gap_first = 2 * abs(w_eff)
g11 = apw_gamma(k1, k1, e0, V0)
s11 = energy_slope(lambda e: apw_gamma(k1, k1, e, V0))
s12 = energy_slope(lambda e: apw_gamma(k1, k2, e, V0))
roots, linear = [], []
for sign in (1, -1):
    roots.append(brentq(lambda e: e0 - e + apw_gamma(k1, k1, e, V0)
                        + sign * apw_gamma(k1, k2, e, V0), e0 - 0.1, e0 + 0.05))
    linear.append(e0 + (g11 + sign * w_eff) / (1 - s11 - sign * s12))
gap_roots = roots[1] - roots[0]
gap_linear = linear[1] - linear[0]
assert np.max(np.abs(np.array(roots) - linear)) < 1e-3

# Independent plane-wave levels.
levels, product = plane_wave_levels(k1, V0, 7.0)
gap_pw = levels[1] - levels[0]
small_levels, _ = plane_wave_levels(k1, V0, 5.5)
change = abs(gap_pw - (small_levels[1] - small_levels[0]))
assert change < 2e-5
assert w_eff < 0 and product > 0
assert abs(gap_first / gap_pw - 1) < 0.08
assert abs(gap_roots / gap_pw - 1) < 0.05

# The error of the leading formula must fall as the square of the well depth.
half_levels, _ = plane_wave_levels(k1, V0 / 2, 7.0)
gap_half_pw = half_levels[1] - half_levels[0]
gap_half = 2 * abs(difference_terms(k1, k2, V0 / 2).sum())
error_ratio = (gap_first - gap_pw) / (gap_half - gap_half_pw)
assert 3.0 < error_ratio < 5.0

# Off-centre point of the same face.
off_levels, _ = plane_wave_levels(k_off, V0, 7.0)
gap_off_pw = off_levels[1] - off_levels[0]
w_off = difference_terms(k_off, k_off2, V0).sum()
assert abs(2 * abs(w_off) / gap_off_pw - 1) < 0.08

# A deeper well with the same s logarithmic derivative and one more node.
target = log_derivative(0, e0, V0)
x_deep = brentq(lambda x: x / np.tan(x) / S - 1 / S - target,
                np.pi + 0.01, 2 * np.pi - 0.01)
v_deep = e0 - (x_deep / S)**2


def integrate_s_wave(v):
    sol = solve_ivp(lambda r, y: [y[1], (v - e0) * y[0]], (0, S), [0.0, 1.0],
                    t_eval=np.linspace(0, S, 401), rtol=1e-10, atol=1e-12)
    chi = sol.y[0]
    nodes = int(np.sum(chi[1:-1] * chi[2:] < 0))
    return sol.y[1, -1] / chi[-1] - 1 / S, nodes


l_weak, nodes_weak = integrate_s_wave(V0)
l_deep, nodes_deep = integrate_s_wave(v_deep)
assert abs(l_weak - l_deep) < 1e-6 and nodes_deep == nodes_weak + 1
slope_weak = energy_slope(lambda e: log_derivative(0, e, V0))
slope_deep = energy_slope(lambda e: log_derivative(0, e, v_deep))

print(f"lattice constant a = {A:.1f} bohr")
print(f"sphere radius S = {S:.1f} bohr")
print(f"cell volume = {OMEGA:.1f} bohr^3")
print(f"well value V0 = {V0:.3f} Ry")
print(f"G = {g:.5f} 1/bohr")
print(f"kappa = G/2 = {kappa:.5f} 1/bohr")
print(f"kappa*S = {kappa * S:.5f} (no unit)")
print(f"free energy E0 = {e0:.5f} Ry")
print(f"prefactor 4 pi S^2/Omega = {PREF:.5f} 1/bohr")
for l in range(4):
    print(f"l={l}: j_l(kappa S) = {spherical_jn(l, kappa * S):.5f} (no unit), "
          f"L = {log_derivative(l, e0, V0):.5f} 1/bohr, "
          f"L_free = {log_derivative(l, e0, 0.0):.5f} 1/bohr, "
          f"term = {terms[l]:.6f} Ry")
print(f"sum of terms with l>3 = {terms[4:].sum():.1e} Ry")
print(f"effective coefficient W_G = {w_eff:.6f} Ry")
print(f"Fourier coefficient V_G = {V0 * fourier_unit:.6f} Ry")
print(f"leading gap 2|W_G| = {gap_first:.5f} Ry = {gap_first * RY_EV:.3f} eV")
print(f"diagonal Gamma11(E0) = {g11:.6f} Ry")
print(f"slope dGamma11/dE = {s11:.5f} (no unit)")
print(f"slope dGamma12/dE = {s12:.5f} (no unit)")
print(f"linearized levels = {linear[0]:.5f}, {linear[1]:.5f} Ry")
print(f"linearized gap = {gap_linear:.5f} Ry")
print(f"two-wave determinant levels = {roots[0]:.5f}, {roots[1]:.5f} Ry")
print(f"two-wave determinant gap = {gap_roots:.5f} Ry")
print(f"plane-wave levels = {levels[0]:.5f}, {levels[1]:.5f} Ry")
print(f"plane-wave gap = {gap_pw:.5f} Ry = {gap_pw * RY_EV:.3f} eV")
print(f"plane-wave gap change, cutoff 5.5 to 7 (2 pi/a) = {change:.1e} Ry")
print(f"error of leading gap = {100 * (gap_first / gap_pw - 1):.2f} percent")
print(f"error of determinant gap = {100 * (gap_roots / gap_pw - 1):.2f} percent")
print(f"half well: leading gap = {gap_half:.5f} Ry")
print(f"half well: plane-wave gap = {gap_half_pw:.5f} Ry")
print(f"error ratio, full to half well = {error_ratio:.2f} (no unit)")
print("off-centre k in pi/a = "
      + ", ".join(f"{c:.1f}" for c in k_off * A / np.pi))
print(f"off-centre cos(theta) = {cos_off:.5f} (no unit)")
print(f"off-centre leading gap = {2 * abs(w_off):.5f} Ry")
print(f"off-centre plane-wave gap = {gap_off_pw:.5f} Ry")
print(f"deep well with same L_0: value = {v_deep:.4f} Ry")
print(f"integrated L_0, weak and deep = {l_weak:.5f}, {l_deep:.5f} 1/bohr")
print(f"s nodes inside S, weak and deep = {nodes_weak}, {nodes_deep}")
print(f"dL_0/dE, weak and deep = {slope_weak:.4f}, {slope_deep:.4f} 1/(bohr Ry)")
print("OK")
```

Printed output:

```
lattice constant a = 6.0 bohr
sphere radius S = 2.5 bohr
cell volume = 216.0 bohr^3
well value V0 = -0.100 Ry
G = 1.04720 1/bohr
kappa = G/2 = 0.52360 1/bohr
kappa*S = 1.30900 (no unit)
free energy E0 = 0.27416 Ry
prefactor 4 pi S^2/Omega = 0.36361 1/bohr
l=0: j_l(kappa S) = 0.73791 (no unit), L = -0.37455 1/bohr, L_free = -0.25970 1/bohr, term = -0.022738 Ry
l=1: j_l(kappa S) = 0.36600 (no unit), L = 0.19896 1/bohr, L_free = 0.25565 1/bohr, term = 0.008285 Ry
l=2: j_l(kappa S) = 0.10090 (no unit), L = 0.66109 1/bohr, L_free = 0.69930 1/bohr, term = -0.000707 Ry
l=3: j_l(kappa S) = 0.01941 (no unit), L = 1.09351 1/bohr, L_free = 1.12249 1/bohr, term = 0.000028 Ry
sum of terms with l>3 = -6.2e-07 Ry
effective coefficient W_G = -0.015134 Ry
Fourier coefficient V_G = -0.014019 Ry
leading gap 2|W_G| = 0.03027 Ry = 0.412 eV
diagonal Gamma11(E0) = -0.031758 Ry
slope dGamma11/dE = -0.03022 (no unit)
slope dGamma12/dE = -0.02326 (no unit)
linearized levels = 0.22964, 0.25765 Ry
linearized gap = 0.02800 Ry
two-wave determinant levels = 0.22909, 0.25764 Ry
two-wave determinant gap = 0.02855 Ry
plane-wave levels = 0.22836, 0.25728 Ry
plane-wave gap = 0.02892 Ry = 0.393 eV
plane-wave gap change, cutoff 5.5 to 7 (2 pi/a) = 3.7e-07 Ry
error of leading gap = 4.66 percent
error of determinant gap = -1.28 percent
half well: leading gap = 0.01455 Ry
half well: plane-wave gap = 0.01424 Ry
error ratio, full to half well = 4.31 (no unit)
off-centre k in pi/a = 1.0, 0.3, 0.2
off-centre cos(theta) = -0.76991 (no unit)
off-centre leading gap = 0.03030 Ry
off-centre plane-wave gap = 0.02899 Ry
deep well with same L_0: value = -3.2585 Ry
integrated L_0, weak and deep = -0.37455, -0.37455 1/bohr
s nodes inside S, weak and deep = 0, 1
dL_0/dE, weak and deep = -1.2181, -1.2466 1/(bohr Ry)
OK
```
